\paragraph{What is being added.} Take P at the origin and Bi at $\mathbf R$, a vector of the fcc lattice of Si, so that both sit on the same sublattice. Each donor is in its $A_1$ state: the six valleys $\mathbf k_\mu=\pm k_0\hat x,\pm k_0\hat y,\pm k_0\hat z$ have equal weights $|a_\mu|^2=1/6$ and are in phase at the donor's own site. Translation by $\mathbf R$ gives valley $\mu$ of the Bi state the phase $e^{-i\mathbf k_\mu\cdot\mathbf R}$. Envelopes are real and smooth on the lattice scale, so products of different valleys are dropped. Opposite valleys share one envelope overlap $s_\mu$, hence
\begin{equation}
S=\frac13\sum_{\mu=x,y,z}s_\mu(\mathbf R)\cos(k_0R_\mu).
\end{equation}

\paragraph{Where the double sum comes from.} Let $J=E_{\rm triplet}-E_{\rm singlet}$, and let $K$ and $X$ be the direct and exchanged matrix elements of the two-electron Hamiltonian. The Heitler--London energies are $(K\pm X)/(1\pm S^2)$, with the upper sign for the singlet, so
\begin{equation}
J=\frac{2(S^2K-X)}{1-S^4}\simeq 2(S^2K-X).
\end{equation}
The last form is of second order in the overlap. With a one-electron Hamiltonian diagonal in the valleys, $S^2K$ and $X$ are both bilinear in the intravalley overlap densities. Therefore
\begin{equation}
J=\sum_{\mu\nu}|a_\mu|^2|a_\nu|^2J_{\mu\nu}(\mathbf R)\cos[(\mathbf k_\mu-\mathbf k_\nu)\cdot\mathbf R],
\end{equation}
where all six valleys are summed. For isotropic envelopes, used from here on, $s_\mu=s$ and $J_{\mu\nu}=J_0$, and the sums collapse to
\begin{equation}
S=g\,s,\qquad J=g^2J_0,\qquad g=\tfrac13\sum_{\mu=x,y,z}\cos(k_0R_\mu).
\end{equation}

\paragraph{Dimensional analysis.} Let the envelopes be $F_j\propto e^{-r/a_j}$, with $\alpha=1/a_{\rm P}$ and $\beta=1/a_{\rm Bi}>\alpha$. Each is the ground state of an attraction $-\hbar^2/(ma_jr)$, with binding energy $E_j=\hbar^2/(2ma_j^2)$. The electrons repel with $e^2/(4\pi\varepsilon_0\varepsilon r)$. Then $s$ depends on $\alpha R$ and $\beta/\alpha$, and
\begin{equation}
J_0=\frac{\hbar^2\alpha^2}{2m}\,\Phi\!\left(\alpha R,\frac{\beta}{\alpha},\alpha a^*\right),\qquad a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2}.
\end{equation}
The valley wavenumber enters through $g$ alone.

The model has an assumed isotropic mass of 0.3 electron masses, assumed binding energies of 45 meV (P) and 70 meV (Bi), an assumed cubic lattice constant $a_l$ of 0.543 nm and an assumed $k_0a_l/2\pi$ of 0.85. The static dielectric constant of Si is 11.7 (300 K, compiled by the Ioffe Institute). These give $a_{\rm P}$ = 1.68 nm, $a_{\rm Bi}$ = 1.35 nm, $a^*$ = 2.06 nm and $k_0$ = 9.84 nm$^{-1}$.

\paragraph{Small and large $k_0R$.} Expanding the cosines gives
\begin{equation}
g^2=1-\tfrac13k_0^2R^2+\dots,
\end{equation}
in every direction. The crossover $R=1/k_0$ lies at 0.102 nm. The shortest nonzero fcc vector has length $a_l/\sqrt2$ and already gives $k_0R$ = 3.78, so no pair of distinct sites lies below the crossover.

For large $k_0R$ the direction matters. Along $[100]$, $g=(2+\cos k_0R)/3$, which keeps $J/J_0$ between $1/9$ and 1. Along $[110]$, $g=[1+2\cos(k_0R/\sqrt2)]/3$, which vanishes where the cosine is $-1/2$. If the three phases are independent and uniformly distributed, the mean of $g^2$ is $1/6$: the six terms $\mu=\nu$ survive.

\paragraph{The overlap for unequal radii.} Put $\kappa=(\alpha+\beta)/2$, $\delta=(\beta-\alpha)/2$ and $\rho=\kappa R$. In spheroidal coordinates,
\begin{equation}
s=\frac{(\alpha\beta)^{3/2}R^3}{4}\int_1^\infty\! d\xi\int_{-1}^{1}\! d\eta\,(\xi^2-\eta^2)e^{-\rho\xi}\cosh(\delta R\eta),
\end{equation}
and integration gives, with $\Delta=\beta^2-\alpha^2$,
\begin{equation}
s=8(\alpha\beta)^{3/2}\left[\frac{\beta e^{-\alpha R}+\alpha e^{-\beta R}}{\Delta^2}-\frac{4\alpha\beta(e^{-\alpha R}-e^{-\beta R})}{\Delta^3R}\right].
\end{equation}

\emph{Small $R$.} Since $\int\nabla F_{\rm P}\cdot\nabla F_{\rm Bi}\,d^3r=\alpha\beta\,s(0)$ for coincident centres,
\begin{equation}
s\simeq\frac{8(\alpha\beta)^{3/2}}{(\alpha+\beta)^3}\left(1-\frac{\alpha\beta R^2}{6}\right).
\end{equation}

\emph{Small $\delta R$ and $\delta/\kappa$.} Expanding the hyperbolic cosine and the prefactor to order $\delta^2$,
\begin{equation}
s\simeq e^{-\rho}\left[\left(1+\rho+\frac{\rho^2}{3}\right)\left(1-\frac{3\delta^2}{2\kappa^2}\right)+\frac{\delta^2R^2}{30}(5+5\rho+\rho^2)\right].
\end{equation}

\emph{Large $R$ at fixed $\delta>0$.} The slower exponential wins:
\begin{equation}
s\simeq\frac{8(\alpha\beta)^{3/2}\beta}{\Delta^2}e^{-\alpha R}\left(1-\frac{R_\times}{R}\right),\qquad R_\times=\frac{4\alpha}{\beta^2-\alpha^2}=\frac{\alpha}{\kappa\delta}.
\end{equation}
The length $R_\times$ marks the crossover between the last two regimes. For the model pair it is 12.1 nm.

\paragraph{Which $a$ stands in $e^{-2R/a}$?} For equal radii, extracting $e^{-R/a}$ from each of the two overlap densities gives $J_0$ the factor $e^{-2R/a}$. Powers of $R$ remain. In $s^2$ they reduce the local decay rate to
\begin{equation}
-\frac{d\ln s^2}{dR}=\frac2a\,\frac{\rho(1+\rho)}{3+3\rho+\rho^2},\qquad \rho=\frac Ra.
\end{equation}
At $\rho$ = 3.63, the value of $\kappa R$ for $R=10a_l$, the second fraction is 0.621.

For $R\gg R_\times$ the heteropair has $e^{-2R/a_{\rm P}}$, set by the larger radius. The overlap density then sits at Bi with the fixed shape $e^{-\beta r-\alpha z}$, where $r$ is measured from Bi and $z$ points away from P. The P attraction vanishes there, so the one-electron element is $\langle {\rm P}|h|{\rm Bi}\rangle\to-E_{\rm Bi}s$. Evaluated from the other side it is $(-E_{\rm P}+\langle V_{\rm Bi}\rangle)s$. The mean $\langle1/r\rangle=\Delta/(2\beta)$ makes $\langle V_{\rm Bi}\rangle=E_{\rm P}-E_{\rm Bi}$, and the two agree. With $K\to-E_{\rm P}-E_{\rm Bi}$,
\begin{equation}
\frac{J_0}{s^2}\to2(E_{\rm Bi}-E_{\rm P}-w).
\end{equation}
Here $w$ is the mutual repulsion of two unit-normalised copies of that density. Its Fourier transform gives
\begin{equation}
w=\frac{e^2\sqrt\Delta}{4\pi^2\varepsilon_0\varepsilon}\int_0^\infty\! dt\int_{-1}^{1}\!\frac{du}{[(1+t^2)^2+4\alpha^2t^2u^2/\Delta]^2}.
\end{equation}
The model gives $w$ = 13.3 meV and a limiting $J_0/s^2$ of 23.5 meV, which is positive.

\paragraph{One lattice step for the pair.} Keep P fixed and place Bi at three sites near $10a_l$ along $[100]$. There $R<R_\times$, and $\delta R$ = 0.400 at the first site.

\begin{center}
\begin{tabular}{lccccc}
$\mathbf R/a_l$ & $R$ (nm) & $g$ & $s$ & $S$ & $J/J_0$\\ \hline
$(10,0,0)$ & 5.430 & 0.333 & 0.240 & 0.0799 & 0.111\\
$(10,\frac12,\frac12)$ & 5.444 & −0.927 & 0.238 & −0.221 & 0.860\\
$(10,1,0)$ & 5.457 & 0.196 & 0.237 & 0.0464 & 0.0384
\end{tabular}
\end{center}

From the first site to the second, $s^2$ changes by the factor 0.9890, while $g^2$ changes by the factor 7.74. The sideways step lengthens $R$ slightly but shifts two valley phases by $k_0a_l/2$ each. The sign of $S$ reverses, whereas $J$ keeps the sign of $J_0$ because it contains $g^2$.